**Streda relation: Hall conductivity from the field derivative of the density**

For independent electrons of charge −e with the chemical potential μ in a bulk gap, the program tests σ_xy = −e(∂n/∂B) at fixed μ, where n is the electron density and B the field along +z. For ν filled Landau levels this gives σ_xy = −νe²/h. It asserts that the density wave in a modulated field, found by diagonalization, agrees with a current–current sum at three wavevectors and approaches ν at the longest wavelength. On square and honeycomb lattices it asserts that state counting at fixed μ agrees with the velocity-matrix formula in eight gaps, including two where n/B gives the wrong sign. Time evolution under an electric pulse gives 0.9968 e²/h, against 1.0000 e²/h from the velocity formula; the shortfall is a numerical error of the finite time step, and the asserted tolerance is 0.01. For model graphene at 10 T and 4.2 K, the output shows Hall conductivities of −2 and −6 e²/h in the first two gaps above the zero level. At 300 K the field derivative departs from the integer, as the program also asserts. The last lines size disorder, Zeeman, Coulomb, band-nonlinearity and Hall-field effects, of which the Coulomb energy is the largest.

## Numerical check

```python
"""
Result under test: for independent electrons of charge -e in a plane, with the
chemical potential mu in a bulk gap,
    sigma_xy = -e (dn/dB) at fixed mu,
which equals -nu e^2/h for nu filled Landau levels.
Symbols: n = electrons per area, B = field along +z, j_x = sigma_xy E_y.
Lattice work uses hbar = e = hopping = 1; flux = e B (cell area)/h per cell,
so the relation reads sigma_xy/(e^2/h) = -d(electrons per cell)/d(flux).
Continuum work uses magnetic length = cyclotron energy = hbar = 1.
"""
import numpy as np
from scipy.linalg import expm
from scipy.special import expit
from scipy import constants as const


def dagger(a):
    return np.conj(np.swapaxes(a, -1, -2))


def square(kx, ky, p, q):
    """Square lattice, flux p/q: H, dH/dkx, dH/dky for arrays of k."""
    shift = np.roll(np.eye(q), 1, axis=1)
    hop = np.exp(1j * kx)[:, None, None] * shift
    theta = ky[:, None] + 2 * np.pi * p * np.arange(q) / q
    h = -(hop + dagger(hop)) - (2 * np.cos(theta))[:, :, None] * np.eye(q)
    dx = -(1j * hop + dagger(1j * hop))
    dy = (2 * np.sin(theta))[:, :, None] * np.eye(q) + 0j
    return h, dx, dy


def honeycomb(k1, k2, p, q):
    """Honeycomb lattice (one spin), flux p/q per hexagon."""
    back = np.roll(np.eye(q), 1, axis=1).T
    theta = k2[:, None] + 2 * np.pi * p * np.arange(q) / q
    hop1 = np.exp(-1j * k1)[:, None, None] * back
    hop2 = np.exp(-1j * theta)[:, :, None] * np.eye(q)

    def full(d):
        zero = np.zeros_like(d)
        return np.block([[zero, d], [dagger(d), zero]])
    return full(-(np.eye(q) + hop1 + hop2)), full(1j * hop1), full(1j * hop2)


def k_mesh(q, points):
    k = (np.arange(points) + 0.3) * 2 * np.pi / (q * points)
    a, b = np.meshgrid(k, k, indexing="ij")
    return a.ravel(), b.ravel()


def hall_from_velocities(lattice, p, q, filled, points):
    """sigma_xy in e^2/h from velocity matrix elements; also the gap edges."""
    h, d1, d2 = lattice(*k_mesh(q, points), p, q)
    e, u = np.linalg.eigh(h)
    v1, v2 = dagger(u) @ d1 @ u, dagger(u) @ d2 @ u
    product = v1[:, :filled, filled:] * np.swapaxes(v2[:, filled:, :filled], 1, 2)
    gaps = e[:, :filled, None] - e[:, None, filled:]
    total = np.mean(np.sum(product.imag / gaps**2, axis=(1, 2)))
    return 4 * np.pi * total / q, e[:, filled - 1].max(), e[:, filled].min()


def electrons_per_cell(lattice, p, q, mu):
    """Count states below mu; mu must lie in a gap at this flux."""
    e = np.linalg.eigvalsh(lattice(*k_mesh(q, 3), p, q)[0])
    assert np.abs(e - mu).min() > 0.01
    counts = np.sum(e < mu, axis=1)
    assert counts.min() == counts.max()
    return counts[0] / q


# ---- velocity formula against real-time evolution under a field pulse ----
def hall_from_pulse(p, q, filled, duration=60.0, steps=600, area=0.5):
    kx, ky = k_mesh(q, 12)
    dt = duration / steps

    def impulse(t):                      # integral of E_y up to time t
        s = t / duration
        return area * (s - np.sin(2 * np.pi * s) / (2 * np.pi))
    h, dx, _ = square(kx, ky, p, q)
    psi = np.linalg.eigh(h)[1][:, :, :filled]
    moved = 0.0
    for i in range(steps):
        h = square(kx, ky - impulse((i + 0.5) * dt), p, q)[0]
        w, v = np.linalg.eigh(h)
        psi = v @ (np.exp(-1j * w * dt)[:, :, None] * (dagger(v) @ psi))
        velocity = np.sum((np.conj(psi) * (dx @ psi)).real, axis=(1, 2))
        moved += dt * velocity.mean() / q
    return -2 * np.pi * moved / area


pulse = hall_from_pulse(1, 3, 2)
kubo_same = hall_from_velocities(square, 1, 3, 2, 24)[0]
print("PULSE TEST, square lattice, flux 1/3, 2 bands filled")
print(f"sigma_xy from time evolution = {pulse:.4f} e^2/h")
print(f"sigma_xy from velocity sum   = {kubo_same:.4f} e^2/h")
assert abs(pulse - kubo_same) < 0.01


# ---- density wave in a modulated field, Landau levels ----
def response_diagonalized(nu, wave, beta=1e-3):
    """(h/e) dn_q/dB_q from diagonalization in B = 1 + beta cos(wave x)."""
    step = 0.25
    u = step * np.arange(-36, 37)
    d = np.subtract.outer(np.arange(u.size), np.arange(u.size))
    safe = np.where(d == 0, 1, d)
    sign = np.where(d % 2 == 0, 1.0, -1.0)
    kinetic = np.where(d == 0, np.pi**2 / 6, sign / safe**2) / step**2
    total = 0.0
    centres = 2 * np.pi / wave * np.arange(16) / 16
    for centre in centres:
        x = centre + u
        momentum = u + beta / wave * np.sin(wave * x)
        vec = np.linalg.eigh(kinetic + np.diag(momentum**2 / 2))[1][:, :nu]
        total += np.sum(vec**2 * np.cos(wave * x)[:, None])
    return 2 * total / centres.size / beta


def response_currents(nu, wave, size=60):
    """Same quantity from the current-current sum over Landau levels."""
    a = np.diag(np.sqrt(np.arange(1, size)), 1)
    x, vx = (a + a.T) / np.sqrt(2), (a - a.T) / (1j * np.sqrt(2))
    phase = expm(1j * wave * x)
    jx, jy = (vx @ phase + phase @ vx) / 2, (x @ phase + phase @ x) / 2
    n, m = np.arange(nu)[:, None], np.arange(nu, size)[None, :]
    pair = jx[n, m] * dagger(jy)[m, n] + dagger(jx)[n, m] * jy[m, n]
    return -np.sum(pair.imag / (n - m) ** 2)


print("MODULATED FIELD: (h/e) dn_q/dB_q, q in 1/(magnetic length)")
for nu in (1, 2, 3):
    row = []
    for wave in (0.5, 0.1, 0.02):
        direct, summed = response_diagonalized(nu, wave), response_currents(nu, wave)
        assert abs(direct - summed) < 1e-4
        row.append(f"q={wave}: {direct:.4f} | {summed:.4f}")
    assert abs(direct - nu) < 0.01
    print(f"nu={nu} (diagonalized | current sum) " + "; ".join(row))

# ---- counting at fixed mu against the velocity sum, lattice gaps ----
print("LATTICE GAPS: mu in hopping units, n per cell, sigma in e^2/h")
cases = [("square", square, 1, 31, r, (1, 32), (1, 30), 6) for r in (1, 2, 3)]
cases += [("square", square, 1, 3, r, (20, 61), (21, 62), 24) for r in (1, 2)]
cases += [("square", square, 2, 5, 1, (40, 101), (41, 102), 24)]
cases += [("honeycomb", honeycomb, 1, 31, r, (1, 32), (1, 30), 6) for r in (32, 34)]
for name, lattice, p, q, filled, low, high, points in cases:
    sigma, below, above = hall_from_velocities(lattice, p, q, filled, points)
    assert above - below > 0.05
    mu = (below + above) / 2
    n_low = electrons_per_cell(lattice, *low, mu)
    n_high = electrons_per_cell(lattice, *high, mu)
    slope = (n_high - n_low) / (high[0] / high[1] - low[0] / low[1])
    print(f"{name} flux {p}/{q} mu={mu:.3f} n={filled/q:.4f} "
          f"n/flux={filled/p:.1f} dn/dflux={slope:.4f} sigma_xy={sigma:.4f}")
    assert abs(sigma + slope) < 1e-4
    assert abs(slope - round(slope)) < 1e-8

# ---- worked example: graphene ----
e, h, hbar, kB = const.e, const.h, const.hbar, const.k
field, speed = 10.0, 1.0e6               # T, m/s (rough typical velocity)
meV = 1e-3 * e


def level(number, b):
    return speed * np.sqrt(2 * e * hbar * b * number)


def net_density(mu, b, temperature):
    """Electrons minus holes per m^2, four flavours."""
    en, kt = level(np.arange(1, 400), b), kB * temperature
    electrons = expit((mu - en) / kt)
    holes = expit((-en - mu) / kt)
    return 4 * e * b / h * (expit(mu / kt) - 0.5 + np.sum(electrons - holes))


def slope_at(mu, temperature, db=0.01):
    return (net_density(mu, field + db, temperature)
            - net_density(mu, field - db, temperature)) / (2 * db)


length = np.sqrt(hbar / (e * field))
e1, e2 = level(1, field), level(2, field)
print(f"GRAPHENE: B = {field:.1f} T, velocity = {speed:.2e} m/s")
print(f"magnetic length = {length*1e9:.3f} nm")
print(f"states per level and flavour eB/h = {e*field/h*1e-4:.4e} cm^-2")
print(f"level energies E1 = {e1/meV:.2f} meV, E2 = {e2/meV:.2f} meV")
print(f"conductance quantum e^2/h = {e*e/h*1e6:.4f} uS")
for mu_meV, expected in ((60.0, 2), (130.0, 6)):
    mu = mu_meV * meV
    n, slope = net_density(mu, field, 4.2), slope_at(mu, 4.2)
    sigma = -e * slope
    assert abs(sigma / (e * e / h) + expected) < 1e-6
    print(f"mu = {mu_meV:.0f} meV, 4.2 K: n = {n*1e-4:.4e} cm^-2, "
          f"dn/dB = {slope*1e-4:.4e} cm^-2/T")
    print(f"  sigma_xy = {sigma/(e*e/h):.4f} e^2/h = {sigma*1e6:.3f} uS, "
          f"rho_xy = {-1/sigma:.2f} ohm")
mu = 60 * meV
hot_slope = slope_at(mu, 300.0) * h / e
hot_ratio = net_density(mu, field, 300.0) * h / (e * field)
print(f"mu = 60 meV, 300 K: (h/e)dn/dB = {hot_slope:.3f}, nh/(eB) = {hot_ratio:.3f}")
assert abs(hot_slope - 2) > 0.05 and abs(hot_slope - hot_ratio) > 0.05

# ---- sizes of neglected effects, first plateau ----
mobility, permittivity = 10.0, 4.0       # m^2/Vs and relative, rough typical
density = net_density(mu, field, 4.2)
fermi = hbar * speed * np.sqrt(np.pi * density)      # zero-field Fermi energy
tau = mobility * fermi / (e * speed**2)
states = fermi / (2 * np.pi * (hbar * speed) ** 2)   # per flavour, zero field
width = 2 * np.sqrt(hbar / tau * (e * field / h) / (2 * np.pi * states))
zeeman = 2 * const.value("Bohr magneton") * field
coulomb = e**2 / (4 * np.pi * const.epsilon_0 * permittivity * length)
lattice_constant = 0.246e-9                          # m, rough
hopping = 2 * hbar * speed / (np.sqrt(3) * lattice_constant)
current, bar_width = 1e-6, 2e-6
hall_field = current / bar_width * h / (2 * e * e)
print("NEGLECTED EFFECTS, mu = 60 meV")
print(f"distance from mu to nearest level = {min(mu, e1-mu)/meV:.2f} meV")
print(f"kT = {kB*4.2/meV:.3f} meV at 4.2 K, {kB*300/meV:.2f} meV at 300 K")
print(f"mobility = {mobility*1e4:.1e} cm2/Vs, zero-field Fermi energy = "
      f"{fermi/meV:.1f} meV, scattering time = {tau*1e12:.2f} ps")
print(f"disorder half-width (Born estimate, taking lifetime = scattering time from mobility) = {width/meV:.1f} meV")
print(f"Zeeman splitting (g = 2) = {zeeman/meV:.2f} meV")
print(f"Coulomb energy at relative permittivity {permittivity:.0f} = {coulomb/meV:.1f} meV")
print(f"hopping = {hopping/e:.2f} eV, band nonlinearity (E1/hopping)^2 = "
      f"{(e1/hopping)**2:.1e}")
print(f"Hall field at {current*1e6:.0f} uA in {bar_width*1e6:.0f} um bar = "
      f"{hall_field*1e-8:.2e} MV/cm")
print(f"energy drop over a magnetic length = {e*hall_field*length/meV:.3f} meV")
assert width < min(mu, e1 - mu) and e * hall_field * length < 0.01 * e1
print("PASS")
```

Running it gives:

```
PULSE TEST, square lattice, flux 1/3, 2 bands filled
sigma_xy from time evolution = 0.9968 e^2/h
sigma_xy from velocity sum   = 1.0000 e^2/h
MODULATED FIELD: (h/e) dn_q/dB_q, q in 1/(magnetic length)
nu=1 (diagonalized | current sum) q=0.5: 0.8262 | 0.8262; q=0.1: 0.9925 | 0.9925; q=0.02: 0.9997 | 0.9997
nu=2 (diagonalized | current sum) q=0.5: 1.3488 | 1.3488; q=0.1: 1.9702 | 1.9702; q=0.02: 1.9988 | 1.9988
nu=3 (diagonalized | current sum) q=0.5: 1.6305 | 1.6305; q=0.1: 2.9331 | 2.9331; q=0.02: 2.9973 | 2.9973
LATTICE GAPS: mu in hopping units, n per cell, sigma in e^2/h
square flux 1/31 mu=-3.610 n=0.0323 n/flux=1.0 dn/dflux=1.0000 sigma_xy=-1.0000
square flux 1/31 mu=-3.235 n=0.0645 n/flux=2.0 dn/dflux=2.0000 sigma_xy=-2.0000
square flux 1/31 mu=-2.879 n=0.0968 n/flux=3.0 dn/dflux=3.0000 sigma_xy=-3.0000
square flux 1/3 mu=-1.366 n=0.3333 n/flux=1.0 dn/dflux=1.0000 sigma_xy=-1.0000
square flux 1/3 mu=1.366 n=0.6667 n/flux=2.0 dn/dflux=-1.0000 sigma_xy=1.0000
square flux 2/5 mu=-2.254 n=0.2000 n/flux=0.5 dn/dflux=-2.0000 sigma_xy=2.0000
honeycomb flux 1/31 mu=0.287 n=1.0323 n/flux=32.0 dn/dflux=1.0000 sigma_xy=-1.0000
honeycomb flux 1/31 mu=0.677 n=1.0968 n/flux=34.0 dn/dflux=3.0000 sigma_xy=-3.0000
GRAPHENE: B = 10.0 T, velocity = 1.00e+06 m/s
magnetic length = 8.113 nm
states per level and flavour eB/h = 2.4180e+11 cm^-2
level energies E1 = 114.74 meV, E2 = 162.26 meV
conductance quantum e^2/h = 38.7405 uS
mu = 60 meV, 4.2 K: n = 4.8360e+11 cm^-2, dn/dB = 4.8360e+10 cm^-2/T
  sigma_xy = -2.0000 e^2/h = -77.481 uS, rho_xy = 12906.40 ohm
mu = 130 meV, 4.2 K: n = 1.4508e+12 cm^-2, dn/dB = 1.4508e+11 cm^-2/T
  sigma_xy = -6.0000 e^2/h = -232.443 uS, rho_xy = 4302.13 ohm
mu = 60 meV, 300 K: (h/e)dn/dB = 0.986, nh/(eB) = 2.169
NEGLECTED EFFECTS, mu = 60 meV
distance from mu to nearest level = 54.74 meV
kT = 0.362 meV at 4.2 K, 25.85 meV at 300 K
mobility = 1.0e+05 cm2/Vs, zero-field Fermi energy = 81.1 meV, scattering time = 0.81 ps
disorder half-width (Born estimate, taking lifetime = scattering time from mobility) = 6.5 meV
Zeeman splitting (g = 2) = 1.16 meV
Coulomb energy at relative permittivity 4 = 44.4 meV
hopping = 3.09 eV, band nonlinearity (E1/hopping)^2 = 1.4e-03
Hall field at 1 uA in 2 um bar = 6.45e-05 MV/cm
energy drop over a magnetic length = 0.052 meV
PASS
```
